# Transmission reciprocity in tapered free-molecular ducts with diffuse walls: test program

```python
"""
Result under test: for a free-molecular duct with cosine-law (diffuse) walls,
    A1 * W12 = A2 * W21.
A1, A2 : areas of openings 1 and 2
W12    : probability that a molecule entering at 1 (uniformly, cosine law)
         finally leaves at 2; W21 is the reverse probability.
Both probabilities are found by separate ray tracing, which does not use the
relation. Lengths are in mm, but diameter and free_path are in m.
"""
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(20)
COUNT = 250_000
BINS = 6


def emit(normal, power):
    """Random directions about unit normals, density ~ cos(angle)**power."""
    n = normal.shape[1]
    cosine = rng.random(n) ** (1.0 / (power + 1.0))
    sine = np.sqrt(np.maximum(0.0, 1.0 - cosine**2))
    phi = 2 * np.pi * rng.random(n)
    nx, ny, nz = normal
    sign = np.copysign(1.0, nz)
    a = -1.0 / (sign + nz)
    b = nx * ny * a
    tangent1 = np.array([1 + sign * nx**2 * a, sign * b, -sign * nx])
    tangent2 = np.array([b, sign + ny**2 * a, -ny])
    return (sine * np.cos(phi) * tangent1 + sine * np.sin(phi) * tangent2
            + cosine * normal)


def end_planes(pos, d, length):
    """Flight length, label (1 or 2) and inward normal at the end planes."""
    forward = d[2] > 0
    t = np.where(forward, length - pos[2], -pos[2]) / d[2]
    normal = np.zeros_like(pos)
    normal[2] = np.where(forward, -1.0, 1.0)
    return t, np.where(forward, 2, 1), normal


class RoundDuct:
    """Coaxial conical pieces through the stations (z, r)."""

    def __init__(self, z, r):
        self.z, self.r = np.array(z, float), np.array(r, float)
        self.length = self.z[-1]
        self.area = np.pi * self.r[[0, -1]] ** 2

    def start(self, side, n):
        radius = self.r[0 if side == 1 else -1] * np.sqrt(rng.random(n))
        phi = 2 * np.pi * rng.random(n)
        height = np.full(n, 0.0 if side == 1 else self.length)
        return np.array([radius * np.cos(phi), radius * np.sin(phi), height])

    def hit(self, pos, d):
        t, label, normal = end_planes(pos, d, self.length)
        x, y, z = pos
        u, v, w = d
        slope = np.zeros(len(t))
        for k in range(len(self.z) - 1):
            z0, z1 = self.z[k], self.z[k + 1]
            s = (self.r[k + 1] - self.r[k]) / (z1 - z0)
            radius = self.r[k] + s * (z - z0)
            qa = u**2 + v**2 - (s * w) ** 2
            qb = x * u + y * v - s * w * radius
            qc = x**2 + y**2 - radius**2
            root = np.sqrt(qb**2 - qa * qc)   # nan where the cone is missed
            for branch in (-1, 1):
                tk = (-qb + branch * root) / qa
                zk = z + tk * w
                ok = (tk > 0) & (tk < t) & (zk >= z0) & (zk <= z1)
                t[ok], label[ok], slope[ok] = tk[ok], 0, s
        wall = label == 0
        px, py = (x + t * u)[wall], (y + t * v)[wall]
        rho, s = np.hypot(px, py), slope[wall]
        normal[:, wall] = np.array([-px / rho, -py / rho, s]) / np.sqrt(1 + s**2)
        return t, label, normal


class SkewDuct:
    """Rectangular openings, shifted sideways, joined by four flat walls."""

    def __init__(self, length, low1, high1, low2, high2):
        self.length = float(length)
        self.low = np.array([low1, low2], float)
        self.high = np.array([high1, high2], float)
        self.area = np.prod(self.high - self.low, axis=1)

    def start(self, side, n):
        low, high = self.low[side - 1], self.high[side - 1]
        xy = low[:, None] + (high - low)[:, None] * rng.random((2, n))
        height = np.full((1, n), 0.0 if side == 1 else self.length)
        return np.concatenate([xy, height])

    def hit(self, pos, d):
        t, label, normal = end_planes(pos, d, self.length)
        for axis in (0, 1):
            for edge, sign in ((self.low, 1.0), (self.high, -1.0)):
                s = (edge[1, axis] - edge[0, axis]) / self.length
                inward = np.zeros(3)
                inward[axis], inward[2] = sign, -sign * s
                inward /= np.linalg.norm(inward)
                gap = inward @ pos - inward[axis] * edge[0, axis]
                speed = inward @ d
                tk = -gap / speed
                ok = (speed < 0) & (tk < t)
                t[ok], label[ok] = tk[ok], 0
                normal[:, ok] = inward[:, None]
        return t, label, normal


def trace(duct, side, wall_power=1.0, entry_power=1.0, specular=0.0,
          stick=None, capture=1.0):
    """Return transmission, mean total path, wall hits per entry in z bins."""
    pos = duct.start(side, COUNT)
    normal = np.zeros_like(pos)
    normal[2] = 1.0 if side == 1 else -1.0
    d = emit(normal, entry_power)
    passed, path, hits = 0, 0.0, np.zeros(BINS)
    with np.errstate(divide="ignore", invalid="ignore"):
        while pos.shape[1]:
            t, label, normal = duct.hit(pos, d)
            pos = pos + t * d
            path += t.sum()
            wall, far = label == 0, label == 3 - side
            hits += np.histogram(pos[2][wall], BINS, (0, duct.length))[0]
            returned = far & (rng.random(len(t)) >= capture)
            passed += np.count_nonzero(far & ~returned)
            alive = wall | returned
            if stick is not None:
                lost = rng.random(len(t)) < stick(pos[2] / duct.length)
                alive &= ~(wall & lost)
            pos, normal, d = pos[:, alive], normal[:, alive], d[:, alive]
            wall = wall[alive]
            new = emit(normal, wall_power)
            if specular > 0:
                mirror = wall & (rng.random(len(wall)) < specular)
                new = np.where(mirror, d - 2 * (d * normal).sum(0) * normal, new)
            d = new
            pos = pos + 1e-9 * duct.length * normal   # keep start inside
    return passed / COUNT, path / COUNT, hits / COUNT


def both_ways(duct, **options):
    """Trace both directions; also the difference in standard errors."""
    runs = [trace(duct, side, **options) for side in (1, 2)]
    w = np.array([run[0] for run in runs])
    exchange = duct.area * w
    error = np.linalg.norm(duct.area * np.sqrt(w * (1 - w) / COUNT))
    return w, exchange, (exchange[0] - exchange[1]) / error, runs


def ring_solution(r1, r2, length, rings):
    """W12 of a cone from the wall balance on rings (disc view factors)."""
    z = np.linspace(0, length, rings + 1)
    r = r1 + (r2 - r1) * z / length
    s = r[:, None]**2 + r**2 + (z[:, None] - z)**2
    inside = np.maximum(s**2 - 4 * np.outer(r, r)**2, 0)
    g = np.pi / 2 * (s - np.sqrt(inside))      # disc-to-disc exchange area
    ring_area = np.pi * (r[1:] + r[:-1]) * np.hypot(np.diff(z), np.diff(r))
    step = g[1:] - g[:-1]
    ring_ring = step[:, :-1] - step[:, 1:] + np.diag(ring_area)
    from_entry = g[0, :-1] - g[0, 1:]
    to_exit = g[-1, 1:] - g[-1, :-1]
    flux = np.linalg.solve(np.diag(ring_area) - ring_ring, from_entry)
    return (g[0, -1] + to_exit @ flux) / g[0, 0], g[0, -1] / g[0, 0]


# ---- conical reducer: both directions and independent wall balance ----
R1, R2, LENGTH = 100.0, 50.0, 150.0
cone = RoundDuct([0, LENGTH], [R1, R2])
A1, A2 = cone.area
w, exchange, score, runs = both_ways(cone)
w_ring, w_direct = ring_solution(R1, R2, LENGTH, 240)
w_coarse, _ = ring_solution(R1, R2, LENGTH, 120)
w_error = np.sqrt(w * (1 - w) / COUNT)
assert abs(score) < 4.5
assert abs(w_ring - w_coarse) < 1e-4
assert abs(w[0] - w_ring) < 4.5 * w_error[0] + 1e-4
assert abs(w[1] - w_ring * A1 / A2) < 4.5 * w_error[1] + 4e-4

# ---- equal feeding of both openings gives uniform wall impingement ----
edge_r = np.linspace(R1, R2, BINS + 1)
slant = np.hypot(LENGTH, R1 - R2)
bin_area = np.pi * (edge_r[1:] + edge_r[:-1]) * slant / BINS
flux_1 = A1 * runs[0][2] / bin_area
flux_2 = A2 * runs[1][2] / bin_area
flux_both = flux_1 + flux_2
assert np.max(abs(flux_both - 1)) < 0.02       # sampling noise below 1%
assert np.ptp(flux_1) > 0.1                    # one-sided feed is not uniform

# ---- mean path relation A1*l1 + A2*l2 = 4*volume ----
volume = np.pi * LENGTH / 3 * (R1**2 + R1 * R2 + R2**2)
path_sum = A1 * runs[0][1] + A2 * runs[1][1]
assert abs(path_sum / (4 * volume) - 1) < 0.01

# ---- other shapes, sticking, specular part ----
throat = RoundDuct([0, 80, 200], [60, 25, 45])
skew = SkewDuct(120, (-50, -40), (50, 40), (10, -30), (60, 10))
others = {
    "throat duct": both_ways(throat),
    "skew rectangular duct": both_ways(skew),
    "cone, sticking 0.6 z/L": both_ways(cone, stick=lambda f: 0.6 * f),
    "cone, 10% specular": both_ways(cone, specular=0.1),
}
for result in others.values():
    assert abs(result[2]) < 4.5

# ---- cases outside the conditions: the relation must fail ----
peaked = both_ways(cone, wall_power=5.0)
beamed = both_ways(cone, entry_power=np.inf)
assert peaked[2] < -6 and beamed[2] > 6

# ---- engineering example: nitrogen, evaporation chamber, turbo pump ----
temperature, pressure, capture = 300.0, 1e-6, 0.35     # K, Torr, rough
mass = 28.0134 * const.atomic_mass
mean_speed = np.sqrt(8 * const.k * temperature / (np.pi * mass))
litres = mean_speed / 4 * 1e-3                 # L/s per mm^2 of opening
w_pump, path_pump, _ = trace(cone, 1, capture=capture)
w_series = 1 / (1 / w_ring + A1 / A2 * (1 / capture - 1))
assert abs(w_pump / w_series - 1) < 0.03       # noise plus exit pattern
pump_error = np.sqrt(w_pump * (1 - w_pump) / COUNT)
duct_speed, pump_speed = A1 * w_ring * litres, A2 * capture * litres
naive_speed = 1 / (1 / duct_speed + 1 / pump_speed)
false_flow = (A1 - A2) * w_ring * litres * pressure
diameter = 0.37e-9                             # m, rough
free_path = const.k * temperature / (
    np.sqrt(2) * np.pi * diameter**2 * pressure * const.torr)
collision = path_pump * 1e-3 / free_path
sputter_pressure = 3e-3                        # Torr
outgas_rate = 1e-10                            # Torr L/s/cm^2, rough
outgas = outgas_rate * np.pi * (R1 + R2) * slant * 1e-2
load = A1 * w_series * litres * pressure
assert collision < 0.05 and outgas / load < 0.01
specular_w = others["cone, 10% specular"][0]

print(f"rays per direction: {COUNT}")
print(f"cone radii R1, R2 and length: {R1:.0f}, {R2:.0f}, {LENGTH:.0f} mm")
print(f"areas A1, A2: {A1/100:.2f}, {A2/100:.2f} cm^2; ratio {A1/A2:.2f}")
print(f"W12 traced: {w[0]:.4f} +- {w_error[0]:.4f}")
print(f"W21 traced: {w[1]:.4f} +- {w_error[1]:.4f}")
print(f"A1*W12, A2*W21 traced: {exchange[0]/100:.2f}, {exchange[1]/100:.2f} cm^2")
print(f"difference in standard errors: {score:.2f}")
print(f"W12 from ring balance, 120 and 240 rings: {w_coarse:.5f}, {w_ring:.5f}")
print(f"W21 predicted as (A1/A2)*W12 of rings: {w_ring*A1/A2:.4f}")
print(f"direct flight part of W12: {w_direct:.4f}")
print("wall flux / J in 6 equal z slices, from opening 1 to 2:")
print("  only 1 fed:", " ".join(f"{f:.3f}" for f in flux_1))
print("  only 2 fed:", " ".join(f"{f:.3f}" for f in flux_2))
print("  both fed:  ", " ".join(f"{f:.3f}" for f in flux_both))
print(f"mean total paths l1, l2: {runs[0][1]:.1f}, {runs[1][1]:.1f} mm")
print(f"(A1*l1 + A2*l2)/(4*volume): {path_sum/(4*volume):.4f}")
print("throat duct: z = 0, 80, 200 mm; r = 60, 25, 45 mm")
print("skew duct: length 120 mm, openings 100 x 80 and 50 x 40 mm")
print("case: W12, W21, A1*W12 and A2*W21 in cm^2, diff. in std. errors")
cases = dict(others)
cases["cone, walls emit cos^5 (fails)"] = peaked
cases["cone, axial beams (fails)"] = beamed
for name, (ww, ee, zz, _) in cases.items():
    print(f"  {name}: {ww[0]:.4f}, {ww[1]:.4f}, "
          f"{ee[0]/100:.2f}, {ee[1]/100:.2f}, {zz:.1f}")
print(f"nitrogen at {temperature:.0f} K, {pressure:.0e} Torr, "
      f"pump capture {capture:.2f}")
print(f"mean speed: {mean_speed:.1f} m/s")
print(f"conductance from W12 (rings): {duct_speed:.1f} L/s")
print(f"conductance from traced W12, W21: {exchange[0]*litres:.1f}, "
      f"{exchange[1]*litres:.1f} L/s")
print(f"bare exit aperture A2*v/4: {A2*litres:.1f} L/s")
print(f"pump speed at its inlet: {pump_speed:.1f} L/s")
print(f"Weff series formula: {w_series:.4f}")
print(f"Weff traced with pump: {w_pump:.4f} +- {pump_error:.4f}")
print(f"traced/series - 1: {100*(w_pump/w_series-1):.2f} %")
print(f"effective speed, series formula: {A1*w_series*litres:.1f} L/s")
print(f"effective speed without aperture correction: {naive_speed:.1f} L/s")
print(f"false flow at equal pressure if W21=W12: {false_flow:.2e} Torr L/s")
print(f"molecular diameter (rough): {diameter*1e9:.2f} nm")
print(f"mean free path: {free_path:.1f} m")
print(f"mean total path with pump: {path_pump:.1f} mm")
print(f"path / mean free path: {collision:.4f}")
print(f"same ratio at {sputter_pressure*1e3:.0f} mTorr: "
      f"{collision*sputter_pressure/pressure:.1f}")
print(f"10% specular: change of W12 in this trace, sampling noise included: {100*(specular_w[0]/w_ring-1):.1f} %")
print(f"outgassing rate (rough, steel after long pumping): {outgas_rate:.0e} Torr L/s/cm^2")
print(f"duct outgassing, pumped load: {outgas:.1e}, {load:.2e} Torr L/s")
print(f"outgassing / load: {outgas/load:.1e}")
print("all good")
```

It prints:

```
rays per direction: 250000
cone radii R1, R2 and length: 100, 50, 150 mm
areas A1, A2: 314.16, 78.54 cm^2; ratio 4.00
W12 traced: 0.2000 +- 0.0008
W21 traced: 0.7980 +- 0.0008
A1*W12, A2*W21 traced: 62.84, 62.67 cm^2
difference in standard errors: 0.64
W12 from ring balance, 120 and 240 rings: 0.20002, 0.20001
W21 predicted as (A1/A2)*W12 of rings: 0.8001
direct flight part of W12: 0.0729
wall flux / J in 6 equal z slices, from opening 1 to 2:
  only 1 fed: 0.931 0.901 0.864 0.806 0.723 0.607
  only 2 fed: 0.070 0.099 0.138 0.194 0.278 0.402
  both fed:   1.001 1.000 1.002 1.000 1.001 1.009
mean total paths l1, l2: 281.9, 273.9 mm
(A1*l1 + A2*l2)/(4*volume): 1.0012
throat duct: z = 0, 80, 200 mm; r = 60, 25, 45 mm
skew duct: length 120 mm, openings 100 x 80 and 50 x 40 mm
case: W12, W21, A1*W12 and A2*W21 in cm^2, diff. in std. errors
  throat duct: 0.0988, 0.1744, 11.18, 11.09, 1.0
  skew rectangular duct: 0.1548, 0.6212, 12.39, 12.42, -0.6
  cone, sticking 0.6 z/L: 0.1271, 0.5110, 39.92, 40.13, -0.9
  cone, 10% specular: 0.2057, 0.8272, 64.62, 64.97, -1.3
  cone, walls emit cos^5 (fails): 0.1014, 0.9179, 31.86, 72.09, -206.8
  cone, axial beams (fails): 0.3808, 1.0000, 119.63, 78.54, 134.7
nitrogen at 300 K, 1e-06 Torr, pump capture 0.35
mean speed: 476.2 m/s
conductance from W12 (rings): 748.0 L/s
conductance from traced W12, W21: 748.0, 746.1 L/s
bare exit aperture A2*v/4: 935.0 L/s
pump speed at its inlet: 327.2 L/s
Weff series formula: 0.0805
Weff traced with pump: 0.0811 +- 0.0005
traced/series - 1: 0.78 %
effective speed, series formula: 300.9 L/s
effective speed without aperture correction: 227.6 L/s
false flow at equal pressure if W21=W12: 5.61e-04 Torr L/s
molecular diameter (rough): 0.37 nm
mean free path: 51.1 m
mean total path with pump: 323.0 mm
path / mean free path: 0.0063
same ratio at 3 mTorr: 19.0
10% specular: change of W12 in this trace, sampling noise included: 2.8 %
outgassing rate (rough, steel after long pumping): 1e-10 Torr L/s/cm^2
duct outgassing, pumped load: 7.5e-08, 3.01e-04 Torr L/s
outgassing / load: 2.5e-04
all good
```
